**Source charge and stopping of a Brandt-Kitagawa ion**

An ion with nuclear charge $Z$, $N$ bound electrons and cloud length $\Lambda$ has the source charge $Z(k)=Z-N/(1+k^2\Lambda^2)$, which runs from the net charge $Q=Z-N$ at small wave number $k$ to $Z$ at large $k$. The program asserts that quadrature over the electron density reproduces this form factor, the potential, the enclosed charge and the impulse at a given impact parameter. It also asserts that numerical minimization of the model energy gives the stated cloud length and a neutral atom at the energy minimum. The closed stopping integral is compared with quadrature, and the one-branch stopping power with the full Lindhard response at 10 Bohr speeds, where their ratio is 0.9983. For a 4 MeV phosphorus ion of charge +5 in a valence electron gas like that of silicon, the output gives a source charge of 8.59 at the upper wave number limit (about $2v$, the first-order limit for an electron at rest), 14.998 enclosed charges in a head-on nuclear collision and an effective stopping charge of 5.86. A Hartree-Fock density of the free ion, with an asserted basis convergence, gives an effective charge of 6.25. The printed Bloch correction of −1.53 to a logarithm of 2.83 shows that linear response is inaccurate here, so the stopping power and the effective charges are only linear-response values.

## Numerical check

```python
"""
Result under test: an ion with nuclear charge Z and N bound electrons of density
  rho(r) = N exp(-r/L) / (4 pi L^2 r)
has form factor N/(1+k^2 L^2). Its source charge Z(k) = Z - N/(1+k^2 L^2)
runs from the net charge Q = Z-N (small k) to Z (large k).
L: cloud length, k: wave number, b: impact parameter, v: ion speed,
wp: plasma frequency, vF: Fermi speed. Hartree atomic units inside;
printed values carry their units. v0 is the Bohr speed.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import gamma, k1
from pyscf import gto, scf

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
U_ME = const.atomic_mass / const.m_e


@lru_cache(None)
def unit_nodes(n):
    x, w = np.polynomial.legendre.leggauss(n)
    t = (x + 1) / 2
    return t * t * (3 - 2 * t), w / 2 * 6 * t * (1 - t)


def nodes(lo, hi, n=80):
    """Quadrature nodes crowded towards both ends of an interval."""
    s, w = unit_nodes(n)
    return lo + (hi - lo) * s, (hi - lo) * w


# ---------- inputs of the example ----------
Z, N = 15, 10
Q = Z - N
ion_mass_u, target_mass_u, target_Z = 31.0, 28.0, 14
energy_MeV = 4.0
density_cm3 = 2.0e23
v = np.sqrt(2 * energy_MeV * 1e6 / HARTREE_EV / (ion_mass_u * U_ME))
gas_density = density_cm3 * (BOHR_NM * 1e-7) ** 3
wp = np.sqrt(4 * np.pi * gas_density)
vF = (3 * np.pi**2 * gas_density) ** (1 / 3)


# ---------- cloud length from the energy minimum ----------
def density(r, n_el, length):
    return n_el * np.exp(-r / length) / (4 * np.pi * length**2 * r)


def enclosed_electrons(r, n_el, length):
    reach = np.minimum(np.atleast_1d(r), 40 * length)
    s, w = nodes(0, 1)
    rr = reach[:, None] * s
    return reach * ((4 * np.pi * rr**2 * density(rr, n_el, length)) @ w)


def cloud_energy(length, n_el, repulsion_factor):
    r, w = nodes(0, 40 * length)
    rho = density(r, n_el, length)
    kinetic = 0.3 * (3 * np.pi**2) ** (2 / 3) * np.sum(
        w * 4 * np.pi * r**2 * rho ** (5 / 3))
    attraction = -Z * np.sum(w * 4 * np.pi * r * rho)
    inside = enclosed_electrons(r, n_el, length)
    repulsion = np.sum(w * 4 * np.pi * r * rho * inside)
    return kinetic + attraction + repulsion_factor * repulsion


kin_coeff = (0.3 * (3 * np.pi**2) ** (2 / 3) * (4 * np.pi) ** (-2 / 3)
             * gamma(4 / 3) * 0.6 ** (4 / 3))


def cloud_length(n_el, repulsion_factor=4 / 7):
    return 2 * kin_coeff * n_el ** (2 / 3) / (Z - repulsion_factor * n_el / 4)


L = cloud_length(N)
for factor in (4 / 7, 1.0):
    best = minimize_scalar(lambda s: cloud_energy(s, N, factor),
                           bounds=(0.05, 0.6), method="bounded",
                           options={"xatol": 1e-8})
    assert abs(best.x / cloud_length(N, factor) - 1) < 1e-4
free = minimize(lambda p: cloud_energy(p[0], 10 * p[1], 4 / 7), [0.2, 1.2],
                method="Nelder-Mead",
                options={"xatol": 1e-7, "fatol": 1e-10, "maxiter": 1000})
optimal_electrons = 10 * free.x[1]
assert abs(optimal_electrons - Z) < 0.01


# ---------- form factor, potential and impulse ----------
def source_charge(k, n_el=N, length=L):
    return Z - n_el / (1 + (k * length) ** 2)


def impulse_charge(b):
    return Q + N * (b / L) * k1(b / L)


r, w = nodes(0, 40 * L, 200)
shell = w * 4 * np.pi * r**2 * density(r, N, L)
assert abs(shell.sum() - N) < 1e-8
for kL in (0.05, 0.5, 1.0, 3.0, 10.0):
    k = kL / L
    direct = Z - np.sum(shell * np.sinc(k * r / np.pi))
    assert abs(direct - source_charge(k)) < 1e-6

for ratio in (0.1, 1.0, 5.0):
    d = ratio * L
    outer, wo = nodes(d, d + 40 * L)
    inside = enclosed_electrons(d, N, L)[0]
    potential = (Z - inside) / d - np.sum(
        wo * 4 * np.pi * outer * density(outer, N, L))
    assert abs(potential * d - (Q + N * np.exp(-ratio))) < 1e-6
    assert abs(Z - inside - (Q + N * (1 + ratio) * np.exp(-ratio))) < 1e-6
    angle, wa = nodes(0, np.pi / 2, 200)
    path = Z - enclosed_electrons(d / np.cos(angle), N, L)
    assert abs(np.sum(wa * np.cos(angle) * path) - impulse_charge(d)) < 1e-5

# Energy given to electrons at rest, by impact parameter and by wave number,
# for the difference of two clouds (finite without any cutoff).
L2 = 2 * L


def energy_per_log_b(y):
    b = np.exp(y)
    diff = N * (b / L * k1(b / L) - b / L2 * k1(b / L2))
    return gas_density * 2 * np.pi * b**2 * 0.5 * (2 * diff / (b * v)) ** 2


def energy_per_log_k(y):
    k = np.exp(y)
    diff = source_charge(k) - source_charge(k, N, L2)
    return wp**2 / v**2 * diff**2


by_b = quad(energy_per_log_b, -14, 4, limit=200)[0]
by_k = quad(energy_per_log_k, -8, 14, limit=200)[0]
assert abs(by_b / by_k - 1) < 1e-5


# ---------- stopping with one excitation branch ----------
def k_limits(speed):
    root = np.sqrt(speed**4 - wp**2)
    k_high = np.sqrt(2 * (speed**2 + root))
    return 2 * wp / k_high, k_high


def charge_integral(speed, n_el=N, length=L):
    net = Z - n_el

    def primitive(k):
        x = (k * length) ** 2
        return 0.5 * (net**2 * np.log(x) + (Z**2 - net**2) * np.log1p(x)
                      + n_el**2 / (1 + x))
    low, high = k_limits(speed)
    return primitive(high) - primitive(low)


def effective_charge(speed, n_el=N, length=L):
    low, high = k_limits(speed)
    return np.sqrt(charge_integral(speed, n_el, length) / np.log(high / low))


k_low, k_high = k_limits(v)
for edge in (k_low, k_high):
    assert abs(np.sqrt(wp**2 + edge**4 / 4) / (edge * v) - 1) < 1e-9
numeric = quad(lambda k: source_charge(k) ** 2 / k, k_low, k_high)[0]
assert abs(numeric / charge_integral(v) - 1) < 1e-8
log_point = np.log(k_high / k_low)
Z_eff = effective_charge(v)
assert Q < Z_eff < source_charge(k_high) < Z
stopping = wp**2 / v**2 * charge_integral(v) * HARTREE_EV / BOHR_NM


# ---------- full Lindhard response of the electron gas ----------
def lindhard(k, u):
    """Real and imaginary dielectric function; u = frequency/(k vF)."""
    z = k / (2 * vF)
    a, c = z - u, z + u
    real = 0.5 + ((1 - a**2) * np.log(np.abs((a + 1) / (a - 1)))
                  + (1 - c**2) * np.log(np.abs((c + 1) / (c - 1)))) / (8 * z)
    imag = np.where(c < 1, np.pi * u / 2,
                    np.where(np.abs(a) < 1, np.pi * (1 - a**2) / (8 * z), 0))
    scale = 1 / (np.pi * vF * z**2)
    return 1 + scale * real, scale * imag


k_merge = brentq(lambda k: lindhard(k, 1 + k / (2 * vF) + 1e-12)[0], 0.2, 2.0)


def loss_moment(k, u_cap, n):
    """Integral of frequency * Im(-1/eps) up to u_cap, plasmon included."""
    z = k / (2 * vF)
    start = max(z - 1, 0.0)
    middle = max(1 - z, start)
    total = 0.0
    for lo, hi in ((start, middle), (middle, z + 1)):
        hi = min(hi, u_cap)
        if hi > lo:
            u, wu = nodes(lo, hi, n)
            e1, e2 = lindhard(k, u)
            total += np.sum(wu * u * e2 / (e1**2 + e2**2))
    if k < k_merge and u_cap > z + 1:
        if lindhard(k, min(u_cap, 1e3))[0] > 0:
            top = z + 1 + 10 * wp / (k * vF)
            u = brentq(lambda s: lindhard(k, s)[0], z + 1 + 1e-12, top)
            a, c = z - u, z + u
            slope = (a * np.log(abs((a + 1) / (a - 1)))
                     - c * np.log(abs((c + 1) / (c - 1)))) / (4 * z)
            slope /= np.pi * vF * z**2
            total += np.pi * u / abs(slope)
    return total * (k * vF) ** 2


for k in (0.3, 0.5, 1.5, 3.0):
    assert abs(loss_moment(k, np.inf, 120) / (np.pi * wp**2 / 2) - 1) < 2e-3


def lindhard_stopping(speed, n):
    """Stopping of the dressed ion and of a unit point charge."""
    cap = speed / vF
    k_start = brentq(lambda k: lindhard(k, cap)[0], 0.5 * wp / speed, k_merge)
    edges = sorted([1e-3, k_start, k_merge, 2 * vF,
                    2 * (speed - vF), 2 * (speed + vF)])
    dressed = point = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        ks, wk = nodes(lo, hi, n)
        moment = np.array([loss_moment(k, cap, 2 * n) for k in ks])
        part = 2 / (np.pi * speed**2) * wk * moment / ks
        dressed += np.sum(part * source_charge(ks) ** 2)
        point += np.sum(part)
    return dressed, point


fast = 10.0
fast_dressed, fast_point = lindhard_stopping(fast, 40)
low, high = k_limits(fast)
fast_ratio = fast_dressed / (wp**2 / fast**2 * charge_integral(fast))
assert abs(fast_ratio - 1) < 0.02
assert abs(fast_point / (wp**2 / fast**2 * np.log(high / low)) - 1) < 0.02
rpa_dressed, rpa_point = lindhard_stopping(v, 40)
rpa_coarse = lindhard_stopping(v, 24)[0]
assert abs(rpa_coarse / rpa_dressed - 1) < 0.005
Z_eff_rpa = np.sqrt(rpa_dressed / rpa_point)


# ---------- Hartree-Fock density of the free ion with charge +5 ----------
r_hf, w_hf = nodes(0, 5.0, 800)


def hartree_fock_shells(ratio):
    basis = []
    for ang, largest in ((0, 2e5), (1, 2e3)):
        count = int(np.ceil(np.log(largest / 0.6) / np.log(ratio))) + 1
        basis += [[ang, [float(0.6 * ratio**i), 1.0]] for i in range(count)]
    mol = gto.M(atom="P 0 0 0", charge=Q, spin=0, basis={"P": basis},
                verbose=0)
    mf = scf.RHF(mol)
    mf.init_guess = "1e"
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    dm = mf.make_rdm1()
    profiles = []
    for direction in ([0, 0, 1.0], [0.6, 0.8, 0]):
        ao = mol.eval_gto("GTOval_sph", np.outer(r_hf, direction))
        profiles.append(np.sum((ao @ dm) * ao, axis=1))
    assert np.max(np.abs(profiles[0] - profiles[1]) * r_hf**2) < 1e-5
    return w_hf * 4 * np.pi * r_hf**2 * profiles[0]


def hf_charge(k, shells):
    return Z - np.sum(shells * np.sinc(k * r_hf / np.pi))


def hf_effective(shells):
    y, wy = nodes(np.log(k_low), np.log(k_high), 60)
    values = np.array([hf_charge(np.exp(s), shells) for s in y])
    return np.sqrt(np.sum(wy * values**2) / log_point)


coarse, fine = hartree_fock_shells(2.4), hartree_fock_shells(1.9)
assert abs(fine.sum() - N) < 1e-5
hf_hard = hf_charge(k_high, fine)
hf_shift = hf_hard - hf_charge(k_high, coarse)
Z_eff_hf = hf_effective(fine)
Z_eff_hf_shift = Z_eff_hf - hf_effective(coarse)
assert abs(hf_shift) < 5e-3 and abs(Z_eff_hf_shift) < 5e-3
r2_hf = np.sum(fine * r_hf**2) / N
r2_model = np.sum(shell * r**2) / N
assert abs(r2_model / (6 * L**2) - 1) < 1e-6


def tail_power(form):
    return -np.log(form(200.0) / form(100.0)) / np.log(2)


tail_hf = tail_power(lambda k: Z - hf_charge(k, fine))
tail_model = tail_power(lambda k: Z - source_charge(k))
assert 3.5 < tail_hf < 4.2 and abs(tail_model - 2) < 0.05

# ---------- sizes of other effects ----------
centre_energy = (energy_MeV * 1e6 / HARTREE_EV * target_mass_u
                 / (target_mass_u + ion_mass_u))
closest = Z * target_Z / centre_energy
nuclear_charge_seen = Z - enclosed_electrons(closest, N, L)[0]
assert nuclear_charge_seen > 0.99 * Z
k95 = brentq(lambda k: source_charge(k) - 0.95 * Z, 0.1, 1000)
v95 = k95 / 2
energy95 = 0.5 * ion_mass_u * U_ME * v95**2 * HARTREE_EV / 1e6
eta = Z_eff / v
m = np.arange(1, 200001, dtype=float)
bloch = -eta**2 * np.sum(1 / (m * (m**2 + eta**2)))
rough_charge = Z * (1 - np.exp(-v / Z ** (2 / 3)))

# ---------- output ----------
print(f"Nuclear charge, bound electrons, net charge: {Z}, {N}, {Q} e")
print(f"Ion energy: {energy_MeV:.1f} MeV; ion mass: {ion_mass_u:.0f} u")
print(f"Ion speed: {v:.3f} v0")
print(f"Rough charge from velocity stripping: {rough_charge:.1f} e")
print(f"Valence electron density: {density_cm3:.1e} cm^-3")
print(f"Plasmon energy: {wp * HARTREE_EV:.2f} eV")
print(f"Fermi speed: {vF:.3f} v0")
print(f"Bohr radius: {BOHR_NM:.5f} nm")
print(f"Kinetic coefficient a: {kin_coeff:.5f}; 2a: {2 * kin_coeff:.4f}")
print(f"Electron number at free energy minimum: {optimal_electrons:.3f}")
print(f"Cloud length L: {L:.4f} Bohr radii = {L * BOHR_NM:.5f} nm")
for x in (0.1, 1.0, 10.0):
    print(f"Source charge at kL = {x:g}: {source_charge(x / L):.3f} e")
for x in (0.1, 1.0, 10.0):
    print(f"Impulse charge at b/L = {x:g}: {impulse_charge(x * L):.3f} e")
print(f"Lower wave number limit: {k_low / BOHR_NM:.2f} nm^-1")
print(f"Upper wave number limit: {k_high / BOHR_NM:.2f} nm^-1")
print(f"kL at lower, upper limit: {k_low * L:.4f}, {k_high * L:.4f}")
print(f"Source charge at lower limit: {source_charge(k_low):.3f} e")
print(f"Source charge at upper limit: {source_charge(k_high):.3f} e")
print(f"Largest energy to electron at rest: {2*v**2*HARTREE_EV:.0f} eV")
print(f"Head-on nuclear approach: {closest * BOHR_NM:.3e} nm")
print(f"Enclosed ion charge there: {nuclear_charge_seen:.4f} e")
print(f"Speed for 95% of Z in first order, electron at rest: {v95:.2f} v0")
print(f"Ion energy at that speed: {energy95:.1f} MeV")
print(f"Point-charge logarithm: {log_point:.4f}")
print(f"Integral of Z(k)^2 dk/k: {charge_integral(v):.3f} e^2")
print(f"Effective stopping charge: {Z_eff:.3f} e")
print(f"Linear-response stopping, one branch: {stopping:.0f} eV/nm")
print(f"Stopping if point charge Q: {stopping*(Q/Z_eff)**2:.0f} eV/nm")
print(f"Stopping if point charge Z: {stopping*(Z/Z_eff)**2:.0f} eV/nm")
print(f"Lindhard/one-branch stopping at 10 v0: {fast_ratio:.4f}")
rpa_ev = rpa_dressed * HARTREE_EV / BOHR_NM
print(f"Lindhard stopping at example speed: {rpa_ev:.0f} eV/nm")
print(f"Lindhard effective charge: {Z_eff_rpa:.3f} e")
print(f"Lindhard grid change: {100*(rpa_dressed/rpa_coarse-1):.3f} %")
print(f"Hartree-Fock charge at upper limit: {hf_hard:.3f} e")
print(f"  its basis shift: {hf_shift:.1e} e")
print(f"Hartree-Fock effective charge: {Z_eff_hf:.3f} e")
print(f"  its basis shift: {Z_eff_hf_shift:.1e} e")
print(f"Rms radius, model: {np.sqrt(r2_model) * BOHR_NM:.5f} nm")
print(f"Rms radius, Hartree-Fock: {np.sqrt(r2_hf) * BOHR_NM:.5f} nm")
print(f"Form-factor tail power, model: {tail_model:.2f}")
print(f"Form-factor tail power, Hartree-Fock: {tail_hf:.2f}")
for n_el in (9, 11):
    other = effective_charge(v, n_el, cloud_length(n_el))
    print(f"Effective charge with {n_el} bound electrons: {other:.3f} e")
L_full = cloud_length(N, 1.0)
print(f"Cloud length, unscaled repulsion: {L_full * BOHR_NM:.5f} nm")
print(f"  effective charge then: {effective_charge(v, N, L_full):.3f} e")
print(f"Effective charge / speed (atomic units): {eta:.2f}")
print(f"Bloch correction to the logarithm: {bloch:.3f}")
print("all good")
```

Printed output:

```
Nuclear charge, bound electrons, net charge: 15, 10, 5 e
Ion energy: 4.0 MeV; ion mass: 31 u
Ion speed: 2.281 v0
Rough charge from velocity stripping: 4.7 e
Valence electron density: 2.0e+23 cm^-3
Plasmon energy: 16.61 eV
Fermi speed: 0.957 v0
Bohr radius: 0.05292 nm
Kinetic coefficient a: 0.24005; 2a: 0.4801
Electron number at free energy minimum: 15.000
Cloud length L: 0.1642 Bohr radii = 0.00869 nm
Source charge at kL = 0.1: 5.099 e
Source charge at kL = 1: 10.000 e
Source charge at kL = 10: 14.901 e
Impulse charge at b/L = 0.1: 14.854 e
Impulse charge at b/L = 1: 11.019 e
Impulse charge at b/L = 10: 5.002 e
Lower wave number limit: 5.06 nm^-1
Upper wave number limit: 86.06 nm^-1
kL at lower, upper limit: 0.0440, 0.7478
Source charge at lower limit: 5.019 e
Source charge at upper limit: 8.586 e
Largest energy to electron at rest: 283 eV
Head-on nuclear approach: 1.593e-04 nm
Enclosed ion charge there: 14.9983 e
Speed for 95% of Z in first order, electron at rest: 10.69 v0
Ion energy at that speed: 87.9 MeV
Point-charge logarithm: 2.8327
Integral of Z(k)^2 dk/k: 97.203 e^2
Effective stopping charge: 5.858 e
Linear-response stopping, one branch: 3578 eV/nm
Stopping if point charge Q: 2607 eV/nm
Stopping if point charge Z: 23462 eV/nm
Lindhard/one-branch stopping at 10 v0: 0.9983
Lindhard stopping at example speed: 3428 eV/nm
Lindhard effective charge: 5.854 e
Lindhard grid change: -0.006 %
Hartree-Fock charge at upper limit: 9.920 e
  its basis shift: 2.1e-04 e
Hartree-Fock effective charge: 6.252 e
  its basis shift: -6.5e-05 e
Rms radius, model: 0.02128 nm
Rms radius, Hartree-Fock: 0.02572 nm
Form-factor tail power, model: 2.00
Form-factor tail power, Hartree-Fock: 3.81
Effective charge with 9 bound electrons: 6.659 e
Effective charge with 11 bound electrons: 5.099 e
Cloud length, unscaled repulsion: 0.00943 nm
  effective charge then: 5.985 e
Effective charge / speed (atomic units): 2.57
Bloch correction to the logarithm: -1.533
all good
```
